**Supercritical drying and the van der Waals interface**

The program tests the leading mean-field law $\gamma\simeq16p_c\sigma t^{3/2}$, where $\gamma$ is the liquid-vapour tension, $p_c$ the critical pressure, $\sigma$ the core diameter and $t=1-T/T_c$. It asserts that direct minimisation of the discretised square-gradient functional agrees with the tension integral, and that the amplitude and exponent approach their predicted values near $T_c$. A Fourier integral tests the gradient coefficient, and an iterated, numerically integrated beam tests the collapse threshold $Ew^3d^2/(24H^4)$ for a slowly loaded pair of slender lines of modulus $E$, width $w$, gap $d$ and height $H$. Further assertions cover the meniscus pressure, the adiabat and the number of density roots along the drying paths. The output gives a threshold of 0.965 mN/m for the example and one density root along the supercritical path, against as many as three for a direct vent at 293 K. It also shows that the model tension at 293 K is 4.6 times smaller than the rough measured value, so the model's harmless temperature range is too wide.

## Program and output

```python
"""
Result under test: van der Waals square-gradient theory gives a liquid-vapour
tension gamma -> 16 * pc * sigma * t**1.5, where t = 1 - T/Tc, pc is the critical
pressure and sigma the hard-core diameter. A pair of elastic lines collapses
when gamma exceeds E*w**3*d**2/(24*H**4): E plane-strain modulus, w line width,
d gap, H height. A path around the critical point meets no coexistence at all.
Reduced variables: rho = density/critical density, tau = T/Tc, pressure/pc.
The reduced length unit is sqrt(c*nc**2/pc), c being the gradient coefficient.
Internal units are eV, nm and K; 1 MPa*nm equals 1 mN/m.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize

k_B = const.k / const.e                 # eV/K
MPA = 1e-21 / const.e                   # eV/nm^3 per MPa, also eV/nm^2 per mN/m

# Rough typical inputs
T_c, p_c_MPa = 304.0, 7.4               # carbon dioxide, rough
width, gap, height = 15.0, 15.0, 90.0   # nm
modulus_GPa, poisson = 2.0, 0.35
water_tension = 72.0                    # mN/m, rough
rough_co2_tension, T_liquid = 1.2, 293.0  # rough measured mN/m at this K
T_vent, p_start_MPa, p_end_MPa = 313.0, 10.0, 0.1
heat_capacity = 3.5                     # constant volume, k_B per molecule, rough
hamaker = 0.6                           # eV, rough
real_exponent = 1.26                    # three-dimensional Ising class, rounded

# ---------- van der Waals bulk fluid ----------
def free_energy(rho, tau):
    return 8*tau/3*rho*(np.log(rho/(3-rho)) - 1) - 3*rho**2

def chemical_potential(rho, tau):
    return 8*tau/3*(np.log(rho/(3-rho)) + rho/(3-rho)) - 6*rho

def pressure(rho, tau):
    return 8*tau*rho/(3-rho) - 3*rho**2

def stiffness(rho, tau):
    return 24*tau/(rho*(3-rho)**2) - 6

def coexistence(t):
    """Vapour density, liquid density and pressure with equal potentials."""
    tau = 1 - t
    spin = np.sort(np.roots([1, -6, 9, -4*tau]).real)[:2]
    low, high = max(pressure(spin[1], tau), 1e-6), pressure(spin[0], tau)
    margin = 1e-6*(high-low)
    def phases(p):
        options = dict(xtol=1e-15, rtol=1e-14)
        vapour = brentq(lambda r: pressure(r, tau)-p, 1e-12, spin[0], **options)
        liquid = brentq(lambda r: pressure(r, tau)-p, spin[1], 3-1e-9, **options)
        return vapour, liquid
    def mismatch(p):
        vapour, liquid = phases(p)
        return chemical_potential(vapour, tau) - chemical_potential(liquid, tau)
    p_sat = brentq(mismatch, low+margin, high-margin, xtol=1e-15, rtol=1e-14)
    return (*phases(p_sat), p_sat)

nodes, weights = np.polynomial.legendre.leggauss(100)

def reduced_tension(t):
    vapour, liquid, p_sat = coexistence(t)
    rho = (vapour+liquid)/2 + (liquid-vapour)/2*nodes
    mu = chemical_potential(liquid, 1-t)
    excess = free_energy(rho, 1-t) - mu*rho + p_sat
    return (liquid-vapour)/2*np.sum(weights*np.sqrt(2*np.maximum(excess, 0)))

def minimised_interface(t):
    """Minimise the discretised functional; return tension and largest slope."""
    vapour, liquid, p_sat = coexistence(t)
    tau, mu = 1-t, chemical_potential(liquid, 1-t)
    xi = 1/np.sqrt(12*t)
    z = np.linspace(-12*xi, 12*xi, 241)
    h = z[1]-z[0]
    start = np.interp(z, [-3*xi, 3*xi], [vapour, liquid])
    scale = t**-1.5
    def energy(interior):
        rho = np.concatenate(([vapour], interior, [liquid]))
        excess = free_energy(rho, tau) - mu*rho + p_sat
        value = h*excess.sum() + np.sum(np.diff(rho)**2)/(2*h)
        gradient = h*(chemical_potential(interior, tau)-mu) - np.diff(rho, 2)/h
        return scale*value, scale*gradient
    fit = minimize(energy, start[1:-1], jac=True, method="L-BFGS-B",
                   bounds=[(vapour, liquid)]*(len(z)-2),
                   options=dict(maxiter=10000, maxfun=20000, ftol=1e-14,
                                gtol=1e-9, maxcor=30))
    rho = np.concatenate(([vapour], fit.x, [liquid]))
    return fit.fun/scale, np.max(np.diff(rho))/h

# The minimum of the functional must equal the integral over density
t_test = 0.1
tension_min, _ = minimised_interface(t_test)
tension_int = reduced_tension(t_test)
assert abs(tension_min/tension_int - 1) < 3e-3   # finite grid spacing
_, slope_near = minimised_interface(0.01)
assert abs(slope_near/(np.sqrt(12)*0.01) - 1) < 0.03  # corrections of order t

# Amplitude, exponent and stiffness near the critical point
t_small = 1e-3
amplitude_ratio = reduced_tension(t_small)/(16/np.sqrt(3)*t_small**1.5)
def local_exponent(t):
    return np.log(reduced_tension(1.05*t)/reduced_tension(t/1.05))/(2*np.log(1.05))
exponent_near = local_exponent(t_small)
assert abs(amplitude_ratio-1) < 5e-3 and abs(exponent_near-1.5) < 5e-3
vap, liq, _ = coexistence(t_small)
mean_stiffness = (stiffness(vap, 1-t_small)+stiffness(liq, 1-t_small))/2
assert abs(mean_stiffness/(12*t_small)-1) < 0.01
assert abs((liq-vap)/(4*np.sqrt(t_small))-1) < 0.01

# ---------- gradient coefficient from the pair attraction ----------
def attraction_curvature(q):
    """(u(q)-u(0))/q^2 for u=-r^-6 beyond r=1, from its Fourier integral."""
    def integrand(s):
        r = np.exp(s)
        return r**-3*(1-np.sin(q*r)/(q*r))
    value = quad(integrand, 0, np.log(1e4), epsabs=1e-14, epsrel=1e-9, limit=500)[0]
    return 4*np.pi*value/q**2
curvature_limit = 2*attraction_curvature(0.01) - attraction_curvature(0.02)
a_unit = 0.5*quad(lambda r: 4*np.pi*r**-4, 1, np.inf)[0]
gradient_ratio = curvature_limit/a_unit          # c/(a sigma^2)
assert abs(gradient_ratio-1) < 2e-3

# ---------- dimensional fluid parameters ----------
p_c = p_c_MPa*MPA
b = k_B*T_c/(8*p_c)
a = 27*(k_B*T_c)**2/(64*p_c)
sigma = (3*b/(2*np.pi))**(1/3)
n_c = 1/(3*b)
c = a*sigma**2
length_unit = np.sqrt(c*n_c**2/p_c)
tension_unit = p_c*length_unit/MPA               # mN/m
amplitude = 16*p_c_MPa*sigma                     # mN/m
assert abs(reduced_tension(t_small)*tension_unit/(amplitude*t_small**1.5)-1) < 5e-3
def tension(T):
    return tension_unit*reduced_tension(1-T/T_c)

# ---------- elastic lines ----------
E = modulus_GPa*1000*MPA
inertia = width**3/12
x = np.linspace(0, height, 4001)
def tip_deflection(load, end_moment=0.0, shear_modulus=np.inf):
    shear = load*(height-x)
    moment = cumulative_trapezoid(shear, x, initial=0)
    moment = moment[-1]-moment+end_moment
    slope = cumulative_trapezoid(moment/(E*inertia), x, initial=0)
    slope = slope + shear/(5/6*shear_modulus*width)
    return cumulative_trapezoid(slope, x, initial=0)[-1]
compliance = tip_deflection(1.0)
assert abs(compliance/(3*height**4/(2*E*width**3))-1) < 1e-5

# A meniscus with the slot pressure must meet the wall at the contact angle
theta = np.pi/6
curvature = 2*np.cos(theta)/gap
shape = solve_ivp(lambda s, y: [curvature*(1+y[0]**2)**1.5], (0, gap/2), [0.0],
                  rtol=1e-10, atol=1e-12)
assert abs(shape.y[0, -1]*np.tan(theta)-1) < 1e-6

threshold = E*width**3*gap**2/(24*height**4)/MPA  # mN/m
def survives(gamma):
    delta = 0.0
    for _ in range(10000):
        new = compliance*2*gamma*MPA/(gap-2*delta)
        if 2*new >= gap:
            return False
        if abs(new-delta) < 1e-12*gap:
            return True
        delta = new
    raise RuntimeError("deflection did not settle")
assert survives(0.99*threshold) and not survives(1.01*threshold)
assert not survives(water_tension)
water_height = height*(threshold/water_tension)**0.25

# ---------- temperature at which a meniscus becomes harmless ----------
t_safe = brentq(lambda t: tension_unit*reduced_tension(t)-threshold, 1e-3, 0.35)
T_safe = T_c*(1-t_safe)
T_safe_power = T_c*(1-(threshold/amplitude)**(2/3))
t_liquid = 1-T_liquid/T_c
t_safe_real = t_liquid*(threshold/rough_co2_tension)**(1/real_exponent)
T_safe_real = T_c*(1-t_safe_real)

# ---------- paths with and without coexistence ----------
def density_roots(T, p_MPa):
    tau, p = T/T_c, p_MPa/p_c_MPa
    roots = np.roots([3, -9, 8*tau+p, -3*p])
    return roots[np.abs(roots.imag) < 1e-9].real
vent_pressures = np.linspace(p_start_MPa, p_end_MPa, 500)
bypass_roots = max([len(density_roots(T, p_start_MPa))
                    for T in np.linspace(T_liquid, T_vent, 200)]
                   + [len(density_roots(T_vent, p)) for p in vent_pressures])
direct_roots = max(len(density_roots(T_liquid, p)) for p in vent_pressures)
assert bypass_roots == 1 and direct_roots == 3
rho_grid = np.linspace(0.01, 2.95, 3000)
stiff_above = stiffness(rho_grid, T_vent/T_c).min()
stiff_below = stiffness(rho_grid, T_liquid/T_c).min()
assert stiff_above > 0 > stiff_below

# ---------- adiabatic venting ----------
tau_0 = T_vent/T_c
rho_0 = density_roots(T_vent, p_start_MPa)[0]
def adiabat_density(tau):
    return 3/(1+(3/rho_0-1)*(tau_0/tau)**heat_capacity)
def first_law(v, y):
    return [(-pressure(1/v, y[0])-3/v**2)/(8*heat_capacity/3)]
flow = solve_ivp(first_law, (1/rho_0, 1.5/rho_0), [tau_0], rtol=1e-10, atol=1e-12)
assert abs(adiabat_density(flow.y[0, -1])*1.5/rho_0-1) < 1e-6
t_cross = brentq(lambda t: adiabat_density(1-t)-coexistence(t)[1], 1e-3, 0.1)
T_cross = T_c*(1-t_cross)
p_cross = coexistence(t_cross)[2]*p_c_MPa

# ---------- sizes of neglected effects ----------
capillary_load = 2*threshold*MPA/gap
bend = tip_deflection(capillary_load)
edge_share = tip_deflection(0, end_moment=threshold*MPA*width/2)/bend
shear_modulus = E*(1-poisson)/2
shear_share = tip_deflection(capillary_load, shear_modulus=shear_modulus)/bend-1
assert abs(edge_share/(width*gap/height**2)-1) < 1e-4
assert abs(shear_share/(0.8*width**2/((1-poisson)*height**2))-1) < 1e-4
# Half-space attraction: integrate r^-6 over one body for unit densities
slab = dblquad(lambda r, z: 2*np.pi*r/(r*r+z*z)**3, 1, np.inf, 0, np.inf)[0]
assert abs(slab/(np.pi**2/(6*np.pi))-1) < 1e-5
solid_load = hamaker/(6*np.pi*gap**3)
solid_bend = tip_deflection(solid_load)
xi_liquid = sigma/(2*np.sqrt(t_liquid))
fluctuation = k_B*T_liquid/(p_c*12*t_liquid*(2*xi_liquid)**3*4*t_liquid)
thick_window = T_c*(2*sigma/gap)**2              # where 4*xi equals the gap
to_eV_A2 = MPA/100

print(f"Critical temperature, rough: {T_c:.0f} K")
print(f"Critical pressure, rough: {p_c_MPa:.1f} MPa")
print(f"Line width, gap, height: {width:.0f}, {gap:.0f}, {height:.0f} nm")
print(f"Plane-strain modulus: {modulus_GPa:.1f} GPa; Poisson ratio {poisson:.2f}")
print(f"Attraction a: {a:.4f} eV nm^3")
print(f"Excluded volume b: {b:.4f} nm^3")
print(f"Core diameter sigma: {sigma:.4f} nm")
print(f"Model critical density: {n_c:.3f} nm^-3")
print(f"Gradient coefficient c: {c:.4f} eV nm^5")
print(f"Fourier test c/(a sigma^2): {gradient_ratio:.5f}")
print(f"Reduced tension at t={t_test}, integral: {tension_int:.5f}")
print(f"Reduced tension at t={t_test}, minimised: {tension_min:.5f}")
print(f"Numerical/asymptotic tension at t={t_small}: {amplitude_ratio:.5f}")
print(f"Local exponent at t={t_small}: {exponent_near:.4f}")
print(f"Local exponent at {T_liquid:.0f} K: {local_exponent(t_liquid):.4f}")
print(f"Tension amplitude 16 pc sigma: {amplitude:.2f} mN/m")
print(f"  the same: {amplitude*to_eV_A2:.3e} eV/A^2")
for T in (280.0, T_liquid, 300.0, 303.0):
    law = amplitude*(1-T/T_c)**1.5
    print(f"Tension at {T:.0f} K: full {tension(T):.4f}, 3/2 law {law:.4f} mN/m")
print(f"Collapse threshold: {threshold:.3f} mN/m")
print(f"  the same: {threshold*to_eV_A2:.3e} eV/A^2")
print(f"Capillary pressure at threshold, open gap: {capillary_load/MPA:.4f} MPa")
print(f"Tip deflection at collapse: {gap/4:.2f} nm")
print(f"Water tension, rough: {water_tension:.0f} mN/m")
print(f"Water tension/threshold: {water_tension/threshold:.1f}")
print(f"Height limit in water, slender elastic beam only: {water_height:.1f} nm")
print(f"Meniscus harmless above, full model: {T_safe:.1f} K")
print(f"Meniscus harmless above, 3/2 law: {T_safe_power:.1f} K")
print(f"Rough measured tension at {T_liquid:.0f} K: {rough_co2_tension:.1f} mN/m")
print(f"Rough measured/model tension: {rough_co2_tension/tension(T_liquid):.1f}")
print(f"Harmless above, exponent {real_exponent}: {T_safe_real:.1f} K")
print(f"Vent: {T_vent:.0f} K, {p_start_MPa:.0f} to {p_end_MPa:.1f} MPa")
print(f"Most density roots, bypass/direct: {bypass_roots}/{direct_roots}")
print(f"Least reduced stiffness at {T_vent:.0f} K: {stiff_above:.4f}")
print(f"Least reduced stiffness at {T_liquid:.0f} K: {stiff_below:.4f}")
print(f"Heat capacity, rough: {heat_capacity:.1f} k_B per molecule")
print(f"Adiabatic vent meets coexistence at: {T_cross:.1f} K, {p_cross:.2f} MPa")
print(f"Model tension there: {tension(T_cross):.4f} mN/m")
print(f"Model vapour pressure at harmless limit: {coexistence(t_safe)[2]*p_c_MPa:.2f} MPa")
print(f"Neglected edge pull/bending: {100*edge_share:.2f} %")
print(f"Neglected shear/bending: {100*shear_share:.2f} %")
print(f"Hamaker constant, rough: {hamaker:.1f} eV")
print(f"Solid attraction/capillary pressure: {100*solid_load/capillary_load:.2f} %")
print(f"Deflection by solid attraction: {solid_bend:.4f} nm")
print(f"Correlation length at {T_liquid:.0f} K: {xi_liquid:.3f} nm")
print(f"Fluctuation/order parameter squared there, gradient cost omitted: {fluctuation:.2f}")
print(f"Interface as thick as gap within: {thick_window:.2f} K of Tc")
print("success")
```

Printed output:

```
Critical temperature, rough: 304 K
Critical pressure, rough: 7.4 MPa
Line width, gap, height: 15, 15, 90 nm
Plane-strain modulus: 2.0 GPa; Poisson ratio 0.35
Attraction a: 0.0063 eV nm^3
Excluded volume b: 0.0709 nm^3
Core diameter sigma: 0.3235 nm
Model critical density: 4.702 nm^-3
Gradient coefficient c: 0.0007 eV nm^5
Fourier test c/(a sigma^2): 0.99999
Reduced tension at t=0.1, integral: 0.28726
Reduced tension at t=0.1, minimised: 0.28724
Numerical/asymptotic tension at t=0.001: 0.99984
Local exponent at t=0.001: 1.4998
Local exponent at 293 K: 1.4940
Tension amplitude 16 pc sigma: 38.30 mN/m
  the same: 2.391e-03 eV/A^2
Tension at 280 K: full 0.8385, 3/2 law 0.8496 mN/m
Tension at 293 K: full 0.2621, 3/2 law 0.2636 mN/m
Tension at 300 K: full 0.0577, 3/2 law 0.0578 mN/m
Tension at 303 K: full 0.0072, 3/2 law 0.0072 mN/m
Collapse threshold: 0.965 mN/m
  the same: 6.020e-05 eV/A^2
Capillary pressure at threshold, open gap: 0.1286 MPa
Tip deflection at collapse: 3.75 nm
Water tension, rough: 72 mN/m
Water tension/threshold: 74.6
Height limit in water, slender elastic beam only: 30.6 nm
Meniscus harmless above, full model: 277.6 K
Meniscus harmless above, 3/2 law: 277.9 K
Rough measured tension at 293 K: 1.2 mN/m
Rough measured/model tension: 4.6
Harmless above, exponent 1.26: 294.8 K
Vent: 313 K, 10 to 0.1 MPa
Most density roots, bypass/direct: 1/3
Least reduced stiffness at 313 K: 0.1776
Least reduced stiffness at 293 K: -0.2171
Heat capacity, rough: 3.5 k_B per molecule
Adiabatic vent meets coexistence at: 297.9 K, 6.82 MPa
Model tension there: 0.1085 mN/m
Model vapour pressure at harmless limit: 5.09 MPa
Neglected edge pull/bending: 2.78 %
Neglected shear/bending: 3.42 %
Hamaker constant, rough: 0.6 eV
Solid attraction/capillary pressure: 1.18 %
Deflection by solid attraction: 0.0220 nm
Correlation length at 293 K: 0.850 nm
Fluctuation/order parameter squared there, gradient cost omitted: 1.77
Interface as thick as gap within: 0.57 K of Tc
success
```
